# The leading Makov-Payne correction for a charged cubic supercell: a program that tests the result

```python
# Result under test: a localized charge q*e in a simple cubic cell of side L,
# with uniform neutralizing background and zero mean potential, obeys
#     E_iso = E_per + alpha*q^2*e^2/(2*eps*L) + O(L^-3)      (Gaussian units).
# E_per: energy per periodic cell; E_iso: energy of the isolated charge in the
# same host; eps: macroscopic permittivity; alpha: cubic Madelung constant.
# Tests use e = 1 and dimensionless lengths; the example uses eV and nm.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import erf, erfc

pi = np.pi


def integer_vectors(m):
    axis = np.arange(-m, m + 1)
    return np.array(np.meshgrid(axis, axis, axis, indexing="ij")).reshape(3, -1).T


def madelung_ewald(eta):
    n = integer_vectors(6)
    n = n[np.any(n != 0, axis=1)]
    r = np.linalg.norm(n, axis=1)
    g2 = (2 * pi * r) ** 2
    potential = (np.sum(erfc(eta * r) / r)
                 + 4 * pi * np.sum(np.exp(-g2 / (4 * eta**2)) / g2)
                 - pi / eta**2 - 2 * eta / np.sqrt(pi))
    return -potential


def madelung_neutral_cubes(radius):
    # Real-space sum of point charges, each inside its own neutralizing cube.
    x, w = np.polynomial.legendre.leggauss(12)
    x, w = x / 2, w / 2
    points = np.array(np.meshgrid(x, x, x, indexing="ij")).reshape(3, -1).T
    weights = np.einsum("i,j,k->ijk", w, w, w).ravel()
    total = 0.0
    for site in integer_vectors(radius):
        distance = np.linalg.norm(site)
        if 0 < distance <= radius:
            cube = np.sum(weights / np.linalg.norm(points - site, axis=1))
            total += 1 / distance - cube
    # The central cube is divided into six pyramids with apex at the charge.
    y, v = np.polynomial.legendre.leggauss(24)
    y, v = y / 2, v / 2
    face = np.sum(np.outer(v, v) / np.sqrt(y[:, None]**2 + y[None, :]**2 + 0.25))
    own_cube = 1.5 * face
    # Mean potential of the array, from the second moment of a neutral cube.
    second_moment = -0.25
    mean_potential = -2 * pi / 3 * second_moment
    return -(total - own_cube - mean_potential)


alpha = madelung_ewald(2.0)
alpha_real = madelung_neutral_cubes(8)
assert abs(alpha - madelung_ewald(1.6)) < 1e-10
# The real-space sum is cut off at a finite radius.
assert abs(alpha - alpha_real) < 2e-4


# Asymmetric charge: two Gaussians of different charge, a distance d apart.
def pair_shift(L, q1, q2, d, sigma):
    n = integer_vectors(int(np.ceil(12.5 * L / (2 * pi))))
    n = n[np.any(n != 0, axis=1)]
    G = 2 * pi * n / L
    G2 = np.sum(G**2, axis=1)
    density2 = (q1**2 + q2**2 + 2 * q1 * q2 * np.cos(G[:, 0] * d))
    density2 = density2 * np.exp(-G2 * sigma**2)
    periodic = 2 * pi / L**3 * np.sum(density2 / G2)
    isolated = ((q1**2 + q2**2) / (2 * np.sqrt(pi) * sigma)
                + q1 * q2 * erf(d / (2 * sigma)) / d)
    return periodic - isolated


q1, q2, separation, width = 3.0, -1.0, 1.0, 0.5
net = q1 + q2
dipole = q2 * separation
second = 3 * width**2 * net + q2 * separation**2
remainders = []
for L in (10.0, 20.0):
    prediction = (-alpha * net**2 / (2 * L)
                  + 2 * pi * (net * second - dipole**2) / (3 * L**3))
    remainders.append(pair_shift(L, q1, q2, separation, width) - prediction)
remainder_power = np.log2(abs(remainders[0] / remainders[1]))
assert abs(remainder_power - 5) < 0.15


# Microscopic host: polarizable points on a cubic lattice of unit spacing, with
# a unit charge at one interstitial centre of each n*n*n supercell.
def polarizable_host_energy(n, eps):
    eta = 2.0
    inverse_polarizability = 4 * pi / 3 * (eps + 2) / (eps - 1)
    axis = np.arange(n) - n // 2
    k = np.array(np.meshgrid(axis, axis, axis, indexing="ij")).reshape(3, -1).T
    k = 2 * pi * k[np.any(k != 0, axis=1)] / n
    sites = integer_vectors(3)
    centre = np.array([0.5, 0.5, 0.5])

    def radial_factors(x):
        r = np.linalg.norm(x, axis=1)
        gauss = np.exp(-(eta * r) ** 2)
        b = erfc(eta * r) / r**3 + 2 * eta / np.sqrt(pi) * gauss / r**2
        c = (3 * b + 4 * eta**3 / np.sqrt(pi) * gauss) / r**2
        return b, c

    K = k[:, None, :] + 2 * pi * sites[None, :, :]
    K2 = np.sum(K**2, axis=2)
    weight = 4 * pi * np.exp(-K2 / (4 * eta**2)) / K2
    # Dipole-dipole field tensor by Ewald summation.
    tensor = -np.matmul((K * weight[:, :, None]).transpose(0, 2, 1), K)
    R = sites[np.any(sites != 0, axis=1)]
    b, c = radial_factors(R)
    hessian = (c[:, None, None] * R[:, :, None] * R[:, None, :]
               - b[:, None, None] * np.eye(3))
    near = np.exp(-1j * (k @ R.T)) @ hessian.reshape(-1, 9)
    tensor = tensor + near.reshape(-1, 3, 3)
    tensor = tensor + 4 * eta**3 / (3 * np.sqrt(pi)) * np.eye(3)
    # Field of the periodic charge at the polarizable sites.
    offset = sites - centre
    b, c = radial_factors(offset)
    gradient = -b[:, None] * offset
    far_weight = weight * np.exp(-1j * (K @ centre))
    field = -(1j * np.sum(far_weight[:, :, None] * K, axis=1)
              + np.exp(-1j * (k @ sites.T)) @ gradient)
    matrix = inverse_polarizability * np.eye(3) - tensor
    moments = np.linalg.solve(matrix, field[:, :, None])[:, :, 0]
    polarization = -0.5 * np.sum(field.conj() * moments).real / n**3
    return -alpha / (2 * n) + polarization


host_results = []
host_sizes = np.array([6, 8, 10, 12])
for eps_host in (2.0, 3.0):
    energies = [polarizable_host_energy(int(n), eps_host) for n in host_sizes]
    powers = np.array([[1, 1 / n, 1 / n**3, 1 / n**5]
                       for n in host_sizes.astype(float)])
    slope = np.linalg.solve(powers, energies)[1]
    expected = -alpha / (2 * eps_host)
    host_results.append((eps_host, slope, expected))
    # Higher inverse powers are absent from the four-term extrapolation.
    assert abs(slope / expected - 1) < 5e-3

# Worked model: oxygen vacancy of charge +2 in MgO, rough typical inputs.
coulomb = const.e / (4 * pi * const.epsilon_0) * 1e9    # e^2 in eV nm
charge = 2
lattice = 0.42             # nm
eps_static = 10.0
eps_electronic = 3.0
sigma = 0.10               # Gaussian charge width, nm
screening = 0.05           # dielectric screening length, nm


def response(k2):
    inverse_eps = (1 / eps_static + (1 - 1 / eps_static)
                   * k2 * screening**2 / (1 + k2 * screening**2))
    return charge**2 * np.exp(-k2 * sigma**2) * inverse_eps


isolated = coulomb / pi * quad(lambda k: response(k * k), 0, 70,
                               epsabs=1e-12, epsrel=1e-12, limit=200)[0]


def periodic_energy(L):
    n = integer_vectors(int(np.ceil(62 * L / (2 * pi))))
    n = n[np.any(n != 0, axis=1)]
    G2 = np.sum((2 * pi * n / L) ** 2, axis=1)
    return coulomb * 2 * pi / L**3 * np.sum(response(G2) / G2)


def leading(L, q, eps):
    return coulomb * alpha * q**2 / (2 * eps * L)


def cubic_term(L, length):
    curvature = charge**2 * ((1 - 1 / eps_static) * length**2
                             - sigma**2 / eps_static)
    return coulomb * 2 * pi * curvature / L**3


rows = []
for multiple in (2, 3, 4):
    L = multiple * lattice
    periodic = periodic_energy(L)
    first = leading(L, charge, eps_static)
    third = cubic_term(L, screening)
    error1 = periodic + first - isolated
    error3 = error1 + third
    rows.append((L, periodic, first, third, error1, error3))
    # The remaining screened image interaction is exponentially small.
    assert abs(error3) < 2e-4
error_power = np.log(rows[0][4] / rows[2][4]) / np.log(rows[2][0] / rows[0][0])
assert abs(error_power - 3) < 0.02

print(f"Madelung constant, Ewald: {alpha:.6f}")
print(f"Madelung constant, neutral cubes: {alpha_real:.6f}")
print(f"Asymmetric pair, remainder power of 1/L: {remainder_power:.3f}")
for eps_host, slope, expected in host_results:
    print(f"Polarizable host eps={eps_host:.1f}: 1/L slope {slope:.5f}, "
          f"predicted {expected:.5f} (e^2)")
print(f"Coulomb factor e^2: {coulomb:.6f} eV nm")
print(f"MgO model: charge {charge:+d} e, lattice constant {lattice:.2f} nm")
print(f"Permittivity: static {eps_static:.1f}, electronic {eps_electronic:.1f}")
print(f"Charge width {sigma:.2f} nm, screening length {screening:.2f} nm")
print(f"Isolated model energy: {isolated:.5f} eV")
for L, periodic, first, third, error1, error3 in rows:
    print(f"L={L:.2f} nm: periodic energy {periodic:.5f} eV")
    print(f"  shift E_per-E_iso {periodic - isolated:.5f} eV")
    print(f"  leading correction {first:.5f} eV")
    print(f"  error after leading correction {error1:.5f} eV")
    print(f"  L^-3 correction {third:.5f} eV")
    print(f"  error after both corrections {error3:.2e} eV")
print(f"Power of 1/L in error after leading correction: {error_power:.3f}")

L0, first0 = rows[0][0], rows[0][2]
kj_mol = first0 * const.e * const.N_A / 1000
print(f"Leading correction, smallest cell: {kj_mol:.2f} kJ/mol")
print("Neglected effects and sensitivities, smallest cell:")
print(f"  clamped-ion leading correction "
      f"{leading(L0, charge, eps_electronic):.4f} eV")
print(f"  change if static eps is 10% larger "
      f"{leading(L0, charge, 1.1 * eps_static) - first0:.4f} eV")
print(f"  L^-3 correction if screening length is 0.10 nm "
      f"{cubic_term(L0, 0.10):.4f} eV")
neighbour = lattice / 2
near_field = 10 * coulomb * charge / (eps_static * neighbour**2)
image_field = (10 * coulomb * 4 * pi * charge * neighbour
               / (3 * eps_static * L0**3))
print(f"  field of a fully screened point charge at {neighbour:.2f} nm: {near_field:.1f} MV/cm")
print(f"  leading isotropic part of image-and-background field there: {image_field:.2f} MV/cm")
bulk_modulus, relaxation_volume = 160.0, 0.005      # GPa, nm^3; rough
elastic = (bulk_modulus * 1e9 * 1e-27 / const.e
           * relaxation_volume**2 / (2 * L0**3))
print(f"  elastic inputs: {bulk_modulus:.0f} GPa, {relaxation_volume:.3f} nm^3")
print(f"  elastic image energy, order of magnitude {elastic:.3f} eV")
print(f"  thermal energy kT at 300 K {const.k * 300 / const.e:.4f} eV")
water_L = 1.25
for label, eps_water in (("relaxed", 80.0), ("frozen", 1.8)):
    print(f"Leading correction only, water box L={water_L:.2f} nm, q=1, {label} molecules, "
          f"eps={eps_water:.1f}: {leading(water_L, 1, eps_water):.4f} eV")
print("success")
```

Printed output:

```
Madelung constant, Ewald: 2.837297
Madelung constant, neutral cubes: 2.837304
Asymmetric pair, remainder power of 1/L: 5.002
Polarizable host eps=2.0: 1/L slope -0.70951, predicted -0.70932 (e^2)
Polarizable host eps=3.0: 1/L slope -0.47403, predicted -0.47288 (e^2)
Coulomb factor e^2: 1.439965 eV nm
MgO model: charge +2 e, lattice constant 0.42 nm
Permittivity: static 10.0, electronic 3.0
Charge width 0.10 nm, screening length 0.05 nm
Isolated model energy: 3.00887 eV
L=0.84 nm: periodic energy 1.95984 eV
  shift E_per-E_iso -1.04904 eV
  leading correction 0.97276 eV
  error after leading correction -0.07627 eV
  L^-3 correction 0.07632 eV
  error after both corrections 5.11e-05 eV
L=1.26 nm: periodic energy 2.33775 eV
  shift E_per-E_iso -0.67112 eV
  leading correction 0.64851 eV
  error after leading correction -0.02261 eV
  L^-3 correction 0.02261 eV
  error after both corrections 7.66e-09 eV
L=1.68 nm: periodic energy 2.51295 eV
  shift E_per-E_iso -0.49592 eV
  leading correction 0.48638 eV
  error after leading correction -0.00954 eV
  L^-3 correction 0.00954 eV
  error after both corrections 1.29e-12 eV
Power of 1/L in error after leading correction: 2.999
Leading correction, smallest cell: 93.86 kJ/mol
Neglected effects and sensitivities, smallest cell:
  clamped-ion leading correction 3.2425 eV
  change if static eps is 10% larger -0.0884 eV
  L^-3 correction if screening length is 0.10 nm 0.4885 eV
  field of a fully screened point charge at 0.21 nm: 65.3 MV/cm
  leading isotropic part of image-and-background field there: 4.27 MV/cm
  elastic inputs: 160 GPa, 0.005 nm^3
  elastic image energy, order of magnitude 0.021 eV
  thermal energy kT at 300 K 0.0259 eV
Leading correction only, water box L=1.25 nm, q=1, relaxed molecules, eps=80.0: 0.0204 eV
Leading correction only, water box L=1.25 nm, q=1, frozen molecules, eps=1.8: 0.9079 eV
success
```
